# The largest single-trap threshold step among 100 million traps: a program that tests the result

```python
"""Largest single-trap threshold step among N independent traps.

Result under test: if P(step > x) = exp(-x/eta), the level exceeded once on
average is eta*ln(N), the mean maximum is eta*(ln(N) + Euler gamma), and its
standard deviation is pi*eta/sqrt(6). A Gaussian with mean eta and standard
deviation eta has its once-exceeded level at eta*(1+z), N*Q(z) = 1,
where Q is the upper tail of the standard normal law.
Symbols: eta = mean step (mV), N = number of traps, x = step (mV).
Electrostatics uses atomic units (lengths in bohr, potentials in hartree/e).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaincc, ndtr, ndtri
from scipy.stats import poisson

eta = 2.0
N = 10**8
log_N = np.log(N)
rng = np.random.default_rng(20240611)


def upper_normal(z):
    return ndtr(-z)


def max_moments(tail, count, upper, breaks):
    """Mean and standard deviation of the maximum, by quadrature.

    The part of the law of the maximum below zero must be negligible.
    """
    def exceed(x):
        return -np.expm1(count * np.log1p(-tail(x)))
    opts = dict(points=breaks, limit=400, epsabs=1e-10, epsrel=1e-10)
    first = quad(exceed, 0, upper, **opts)[0]
    second = quad(lambda x: 2 * x * exceed(x), 0, upper, **opts)[0]
    return first, np.sqrt(second - first**2)


# Moments of one exponential step, from the density
mean_one = quad(lambda x: x * np.exp(-x / eta) / eta, 0, np.inf)[0]
square_one = quad(lambda x: x**2 * np.exp(-x / eta) / eta, 0, np.inf)[0]
sigma = np.sqrt(square_one - mean_one**2)
assert abs(mean_one - eta) < 1e-7 and abs(sigma - eta) < 1e-7

# Exponential maximum: formulas against the exact law
level_exp = eta * log_N
mean_exp = eta * (log_N + np.euler_gamma)
sd_exp = np.pi * eta / np.sqrt(6)
m_num, s_num = max_moments(lambda x: np.exp(-x), N, 80, [10, 16, 20, 26, 40])
assert abs(eta * m_num - mean_exp) < 1e-5
assert abs(eta * s_num - sd_exp) < 1e-4
m_small, s_small = max_moments(lambda x: np.exp(-x), 7, 60, [1, 3, 8, 20])
assert abs(m_small - sum(1 / k for k in range(1, 8))) < 1e-7
assert abs(s_small**2 - sum(1 / k**2 for k in range(1, 8))) < 1e-6


def quantile_formula(p):
    return eta * (log_N - np.log(-np.log(p)))


def exp_cdf_max(x):
    return np.exp(N * np.log1p(-np.exp(-x / eta)))


for p in (0.05, 0.5, 0.95):
    root = brentq(lambda x: exp_cdf_max(x) - p, 20, 80, xtol=1e-11)
    assert abs(root - quantile_formula(p)) < 1e-5
below_level = exp_cdf_max(level_exp)
assert abs(below_level - np.exp(-1)) < 1e-6

# Gaussian with the same mean and variance
z_once = brentq(lambda z: np.log(N * upper_normal(z)), 1, 10)
level_gauss = mean_one + sigma * z_once
root_log = np.sqrt(2 * log_N)
z_asym = root_log - (np.log(log_N) + np.log(4 * np.pi)) / (2 * root_log)
assert abs(z_asym - z_once) < 0.02
mz, sz = max_moments(upper_normal, N, 12, [4, 5, 5.6, 6.2, 7.5])
mean_gauss, sd_gauss = eta + sigma * mz, sigma * sz


def gauss_quantile(p):
    return eta - sigma * ndtri(-np.expm1(np.log(p) / N))


z_next = -ndtri(0.1 / N)
decade_exp = eta * np.log(10)
decade_gauss = sigma * (z_next - z_once)
assert abs(sigma * np.log(10) / z_once / decade_gauss - 1) < 0.10

# Literal experiment: draw all N steps from each law
count_expected = N * np.exp(-level_gauss / eta)
buffer = np.empty(10**6)
sample_exp, sample_gauss, count_seen = 0.0, -np.inf, 0
for _ in range(N // buffer.size):
    rng.standard_exponential(out=buffer)
    sample_exp = max(sample_exp, eta * buffer.max())
    count_seen += np.count_nonzero(buffer > level_gauss / eta)
    rng.standard_normal(out=buffer)
    sample_gauss = max(sample_gauss, eta + sigma * buffer.max())
assert quantile_formula(0.0005) < sample_exp < quantile_formula(0.9995)
assert gauss_quantile(0.0005) < sample_gauss < gauss_quantile(0.9995)
assert abs(count_seen - count_expected) < 5 * np.sqrt(count_expected)
gauss_expect = N * upper_normal((level_exp - eta) / sigma)

# Charge-sheet step and potential of one interface charge
bohr_nm = sc.physical_constants["Bohr radius"][0] * 1e9
hartree_mV = sc.physical_constants["Hartree energy in eV"][0] * 1e3
width, length, oxide, depth = 80.0, 30.0, 1.0, 1.0  # nm
eps_ox, eps_si = 3.9, 11.7
t_au, z_au = oxide / bohr_nm, depth / bohr_nm
area_au = width * length / bohr_nm**2
sheet_step = 4 * np.pi * t_au / (eps_ox * area_au) * hartree_mV
cap_SI = eps_ox * sc.epsilon_0 * width * length * 1e-18 / (oxide * 1e-9)
assert abs(sheet_step / (1e3 * sc.e / cap_SI) - 1) < 1e-7


def interface_amplitude(k):
    """Fourier amplitude at the interface, from the matching conditions."""
    d = np.exp(-k * t_au)
    matrix = [[1, -1, -d], [0, d, 1], [eps_si * k, eps_ox * k, -eps_ox * k * d]]
    return np.linalg.solve(np.array(matrix), [0, 0, 4 * np.pi])[0]


def image_potential(r_nm):
    """Potential in the channel plane (mV), from image charges."""
    r = r_nm / bohr_nm
    beta = (eps_si - eps_ox) / (eps_si + eps_ox)
    n = np.arange(1, 80)
    images = beta**(n - 1) / np.hypot(r, z_au + 2 * n * t_au)
    total = 1 / np.hypot(r, z_au) - (1 - beta) * images.sum()
    return 2 / (eps_si + eps_ox) * total * hartree_mV


peak = image_potential(0.0)
peak_fourier = hartree_mV * quad(
    lambda k: k * interface_amplitude(k) * np.exp(-k * z_au) / (2 * np.pi),
    0, 40 / z_au, limit=200)[0]
assert abs(peak / peak_fourier - 1) < 1e-6
long_wave = interface_amplitude(1e-4 / t_au) / area_au * hartree_mV
assert abs(long_wave / sheet_step - 1) < 1e-3
assert peak > level_exp
radius = brentq(lambda r: image_potential(r) - level_exp, 0, 20)

# Device-to-device spread of the mean step (log-normal, mean kept at eta)
spread = 0.10
g = np.linspace(-9, 9, 3601)
weight = np.exp(-g**2 / 2) / np.sqrt(2 * np.pi) * (g[1] - g[0])
eta_grid = eta * np.exp(spread * g - spread**2 / 2)


def spread_tail(x):
    return np.sum(weight * np.exp(-x / eta_grid))


level_spread = brentq(lambda x: np.log(N * spread_tail(x)), 10, 100)
M = 4 * 10**6
random_eta = eta * np.exp(spread * rng.standard_normal(M) - spread**2 / 2)
seen = np.count_nonzero(random_eta * rng.standard_exponential(M) > 18)
expected = M * spread_tail(18)
assert abs(seen - expected) < 5 * np.sqrt(expected)

# Total shift of a device when traps fall at random, one per device on average
k_traps = np.arange(1, 150)


def device_tail(x):
    return np.sum(poisson.pmf(k_traps, 1.0) * gammaincc(k_traps, x / eta))


level_device = brentq(lambda x: np.log(N * device_tail(x)), 10, 150)
shifts = np.bincount(rng.integers(0, M, M),
                     weights=eta * rng.standard_exponential(M), minlength=M)
seen = np.count_nonzero(shifts > 20)
expected = M * device_tail(20)
assert abs(seen - expected) < 5 * np.sqrt(expected)
T_cool, T_hot = 300.0, 398.0
heat_shift = eta * np.log(T_hot / T_cool)

print(f"Number of traps N: {N:.0e}")
print(f"Mean step eta: {eta:.2f} mV")
print(f"Standard deviation of one step: {sigma:.2f} mV")
print(f"ln N: {log_N:.3f}")
print("-- exponential steps --")
print(f"Level exceeded once on average: {level_exp:.2f} mV")
print(f"Same level in volts: {level_exp / 1e3:.4f} V")
print(f"Chance that maximum is below it: {below_level:.4f}")
print(f"Median maximum: {quantile_formula(0.5):.2f} mV")
print(f"Mean maximum: {mean_exp:.2f} mV")
print(f"Standard deviation of maximum: {sd_exp:.2f} mV")
print(f"5% quantile of maximum: {quantile_formula(0.05):.2f} mV")
print(f"95% quantile of maximum: {quantile_formula(0.95):.2f} mV")
print(f"Largest of {N:.0e} drawn steps: {sample_exp:.2f} mV")
print("-- Gaussian steps, same mean and variance --")
print(f"z from N Q(z) = 1: {z_once:.3f}")
print(f"z from asymptotic formula: {z_asym:.3f}")
print(f"Level exceeded once on average: {level_gauss:.2f} mV")
print(f"Mean maximum: {mean_gauss:.2f} mV")
print(f"Standard deviation of maximum: {sd_gauss:.2f} mV")
print(f"5% quantile of maximum: {gauss_quantile(0.05):.2f} mV")
print(f"95% quantile of maximum: {gauss_quantile(0.95):.2f} mV")
print(f"Largest of {N:.0e} drawn steps: {sample_gauss:.2f} mV")
print(f"Fraction of negative steps: {upper_normal(eta / sigma):.4f}")
print("-- comparison --")
print(f"Ratio of once-exceeded levels: {level_exp / level_gauss:.2f}")
print(f"Exponential steps above Gaussian level: {count_expected:.3e}")
print(f"Same count in the drawn sample: {count_seen}")
print(f"Gaussian steps above exponential level: {gauss_expect:.1e}")
print(f"Exponential level rise for 10 N: {decade_exp:.2f} mV")
print(f"Gaussian level rise for 10 N: {decade_gauss:.2f} mV")
print("-- device scale --")
print(f"Gate width, length: {width:.0f}, {length:.0f} nm")
print(f"Equivalent oxide, channel depth: {oxide:.1f}, {depth:.1f} nm")
print(f"Relative permittivity, oxide and Si: {eps_ox}, {eps_si}")
print(f"Charge-sheet step: {sheet_step:.2f} mV")
print(f"Once-exceeded level / charge-sheet step: {level_exp / sheet_step:.1f}")
print(f"Peak unscreened channel potential: {peak:.0f} mV")
print(f"Radius where it equals the exp. level: {radius:.2f} nm")
print("-- neglected effects --")
print(f"Relative spread of eta: {spread:.2f}")
print(f"Once-exceeded level with spread: {level_spread:.2f} mV")
print(f"Rise due to spread: {level_spread - level_exp:.2f} mV")
print(f"Once-exceeded device total, 1 trap/device: {level_device:.2f} mV")
print(f"Temperatures: {T_cool:.0f}, {T_hot:.0f} K")
print(f"Rise if active traps scale with T: {heat_shift:.2f} mV")
print("ALL CHECKS PASSED")
```

It prints:

```
Number of traps N: 1e+08
Mean step eta: 2.00 mV
Standard deviation of one step: 2.00 mV
ln N: 18.421
-- exponential steps --
Level exceeded once on average: 36.84 mV
Same level in volts: 0.0368 V
Chance that maximum is below it: 0.3679
Median maximum: 37.57 mV
Mean maximum: 38.00 mV
Standard deviation of maximum: 2.57 mV
5% quantile of maximum: 34.65 mV
95% quantile of maximum: 42.78 mV
Largest of 1e+08 drawn steps: 36.77 mV
-- Gaussian steps, same mean and variance --
z from N Q(z) = 1: 5.612
z from asymptotic formula: 5.621
Level exceeded once on average: 13.22 mV
Mean maximum: 13.41 mV
Standard deviation of maximum: 0.43 mV
5% quantile of maximum: 12.84 mV
95% quantile of maximum: 14.21 mV
Largest of 1e+08 drawn steps: 13.18 mV
Fraction of negative steps: 0.1587
-- comparison --
Ratio of once-exceeded levels: 2.79
Exponential steps above Gaussian level: 1.344e+05
Same count in the drawn sample: 134305
Gaussian steps above exponential level: 2.9e-60
Exponential level rise for 10 N: 4.61 mV
Gaussian level rise for 10 N: 0.77 mV
-- device scale --
Gate width, length: 80, 30 nm
Equivalent oxide, channel depth: 1.0, 1.0 nm
Relative permittivity, oxide and Si: 3.9, 11.7
Charge-sheet step: 1.93 mV
Once-exceeded level / charge-sheet step: 19.1
Peak unscreened channel potential: 139 mV
Radius where it equals the exp. level: 2.24 nm
-- neglected effects --
Relative spread of eta: 0.10
Once-exceeded level with spread: 39.86 mV
Rise due to spread: 3.02 mV
Once-exceeded device total, 1 trap/device: 47.31 mV
Temperatures: 300, 398 K
Rise if active traps scale with T: 0.57 mV
ALL CHECKS PASSED
```
